**Walk-on-spheres capture with an exterior return law**

A carrier starting at distance \(r_0\) from the centre of an absorbing sphere of radius \(a\) is eventually captured with probability \(a/r_0\), in unbounded space without drift. A walker at distance \(r\) from the centre of an outer sphere of radius \(b<r\) returns with probability \(b/r\), at a point drawn from the exterior Poisson kernel. The program asserts that this law agrees with multipole moments and with a brute-force exterior walk, and that the weighted capture fraction agrees with \(a/r_0\) for concentric and off-centre outer spheres. It also asserts that uniform return in the off-centre case, and discarding outside walkers in the concentric case, give values that are too low. For \(a=2\) nm and \(r_0=6\) nm the output shows a weighted fraction of 0.3340 with standard error 0.0011, and a recovered radius of 2.004 nm. Further assertions cover the shell bias, the growth of the jump count, and the formulas or numerical solutions used for potentials, fields, hops, tunnelling, film faces and finite time. The output shows that image attraction and writing fields change the ideal probability strongly for the rough Ga₂O₃ parameters used.

## Numerical verification

```python
"""Capture of a Brownian carrier by an absorbing sphere, by walk-on-spheres.

Result under test: a carrier starting at distance r0 from the centre of a
perfectly absorbing sphere of radius a, in unbounded space without drift, is
eventually captured with probability a/r0. A walker found at distance r from
the centre of an outer sphere of radius b < r returns to it with probability
b/r, at a point drawn from the exterior Poisson kernel.
The stopping shell has thickness eps; weighting a captured walk by
a/(stopping distance) removes the shell bias.
Lengths are in nm, energies in eV, times in s unless a name says otherwise.
Material inputs are rough values for a disordered Ga2O3 film.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import (erfc, erfcinv, eval_legendre, i0, k0,
                           spherical_in, spherical_kn)
from scipy.stats import kstest

rng = np.random.default_rng(20481)
a, r0, b = 2.0, 6.0, 8.0
exact = a / r0
walkers = 200_000


def length(v):
    return np.sqrt(np.einsum("ij,ij->i", v, v))


def random_directions(n):
    z = 2 * rng.random(n) - 1
    phi = 2 * np.pi * rng.random(n)
    s = np.sqrt(1 - z * z)
    return np.column_stack((s * np.cos(phi), s * np.sin(phi), z))


def return_directions(axis, r, radius):
    """Directions of the return points, given that the walkers return."""
    u = rng.random(len(r))
    s = (r * r - radius**2) / (r - radius + 2 * radius * u)
    mu = np.clip((r * r + radius**2 - s * s) / (2 * r * radius), -1, 1)
    side = random_directions(len(r))
    side -= np.einsum("ij,ij->i", side, axis)[:, None] * axis
    side /= length(side)[:, None]
    return mu[:, None] * axis + np.sqrt(1 - mu * mu)[:, None] * side


def walk(start, trap, centre, eps, n=walkers, rule="exact"):
    """Return stopping distances of captured walks and jumps per walker."""
    pos = np.tile(np.array(start, float), (n, 1))
    trap, centre = np.array(trap, float), np.array(centre, float)
    stopped, jumps = [], 0
    while len(pos):
        rel = pos - centre
        r = length(rel)
        outside = np.flatnonzero(r > b)
        if len(outside):
            back = rng.random(len(outside)) < b / r[outside]
            if rule == "kill":
                back[:] = False
            hit = outside[back]
            if rule == "uniform":
                new = random_directions(len(hit))
            else:
                new = return_directions(rel[hit] / r[hit, None], r[hit], b)
            pos[hit] = centre + b * new
            alive = np.ones(len(pos), bool)
            alive[outside[~back]] = False
            pos = pos[alive]
        dist = length(pos - trap)
        done = dist - a < eps
        stopped.append(dist[done])
        pos, gap = pos[~done], dist[~done] - a
        jumps += len(pos)
        pos = pos + gap[:, None] * random_directions(len(pos))
    return np.concatenate(stopped), jumps / n


def sigma(p, n=walkers):
    return np.sqrt(p * (1 - p) / n)


# Return law: multipole moments of the Poisson density by quadrature.
r_out = 11.0


def cosine_density(mu):
    return (r_out * (r_out**2 - b**2) / 2
            / (r_out**2 + b**2 - 2 * r_out * b * mu)**1.5)


for order in range(5):
    moment = quad(lambda m: cosine_density(m) * eval_legendre(order, m),
                  -1, 1)[0]
    assert abs(moment - (b / r_out)**order) < 1e-9

# Return law: brute-force exterior walk, with only a remote cutoff.
n_return = 100_000
pos = np.tile([r_out, 0.0, 0.0], (n_return, 1))
cosines = []
while len(pos):
    r = length(pos)
    landed = r - b < 1e-4 * b
    cosines.append(pos[landed, 0] / r[landed])
    keep = (~landed) & (r < 1e4 * b)
    pos = pos[keep] + (r[keep] - b)[:, None] * random_directions(keep.sum())
cosines = np.concatenate(cosines)
return_mc = len(cosines) / n_return
# The extra allowance covers the finite shell and the remote cutoff.
assert abs(return_mc - b / r_out) < 4 * sigma(b / r_out, n_return) + 2e-4


def cosine_cdf(mu):
    s = np.sqrt(r_out**2 + b**2 - 2 * r_out * b * mu)
    return (r_out**2 - b**2) / (2 * b) * (1 / s - 1 / (r_out + b))


assert kstest(cosines, cosine_cdf).pvalue > 1e-3

# Main runs: concentric and off-centre outer spheres.
origin = (0, 0, 0)
eps_main, eps_fine, eps_coarse = 1e-3, 1e-5, 0.5
stop, jumps_main = walk((r0, 0, 0), origin, origin, eps_main)
raw = len(stop) / walkers
weighted = np.sum(a / stop) / walkers
assert abs(weighted - exact) < 4 * sigma(exact)
assert abs(raw - exact) < 4 * sigma(exact) + eps_main / r0
stop, jumps_fine = walk((r0, 0, 0), origin, origin, eps_fine)
added_jumps = jumps_fine - jumps_main
added_theory = exact * np.log(eps_main / eps_fine) / (1 - np.log(2))
assert abs(added_jumps - added_theory) < 0.15

offset = 5.0
off_start = (offset + r0, 0, 0)
stop, _ = walk(off_start, (offset, 0, 0), origin, eps_main)
off_exact = np.sum(a / stop) / walkers
stop, _ = walk(off_start, (offset, 0, 0), origin, eps_main, rule="uniform")
off_uniform = np.sum(a / stop) / walkers
assert abs(off_exact - exact) < 4 * sigma(exact)
assert off_uniform < exact - 0.05
stop, _ = walk((r0, 0, 0), origin, origin, eps_main, rule="kill")
killed = np.sum(a / stop) / walkers
assert killed < exact - 0.02

stop, _ = walk((r0, 0, 0), origin, origin, eps_coarse)
coarse_raw = len(stop) / walkers
coarse_weighted = np.sum(a / stop) / walkers
assert exact + 5 * sigma(exact) < coarse_raw < (a + eps_coarse) / r0
assert abs(coarse_weighted - exact) < 4 * sigma(exact)

sweep = []
for distance in (3.0, 20.0):
    n = 100_000
    stop, _ = walk((distance, 0, 0), origin, origin, eps_main, n)
    value = np.sum(a / stop) / n
    assert abs(value - a / distance) < 4 * sigma(a / distance, n)
    sweep.append((distance, value, a / distance))

# Material inputs and diffusion coefficient.
temperature, permittivity, mobility_cm2 = 300.0, 10.0, 0.05
hop, film, sheet_cm2 = 0.3, 100.0, 1e11
kT = const.k * temperature / const.e
diffusion = mobility_cm2 * kT * 1e14
hop_rate = 6 * diffusion / hop**2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9


# Potential of an electron near a conducting sphere holding extra electrons.
def potential(r, stored):
    return coulomb * (stored / r - a**3 / (2 * r**2 * (r**2 - a**2)))


def capture_potential(stored, upper=np.inf):
    def weight(r):
        return np.exp(potential(r, stored) / kT) / r**2
    near = quad(weight, a, r0, epsabs=1e-12, limit=200)[0]
    far = quad(weight, r0, upper, epsabs=1e-12, limit=200)[0]
    return far / (near + far)


def potential_slope(r, stored):
    return coulomb * (-stored / r**2 + a**3 / 2 * (4 * r**3 - 2 * a**2 * r)
                      / (r**4 - a**2 * r**2)**2)


for stored in (0, 1):
    sol = solve_ivp(lambda r, y: [y[1], (potential_slope(r, stored) / kT
                                         - 2 / r) * y[1]],
                    (60.0, a + 0.05), [0.0, -1.0], method="LSODA",
                    rtol=1e-9, atol=1e-12, dense_output=True)
    direct = sol.sol(r0)[0] / sol.y[0, -1]
    assert sol.success and abs(direct - capture_potential(stored, 60)) < 1e-5
p_image, p_charged = capture_potential(0), capture_potential(1)
assert p_charged < exact < p_image


# Uniform force along +z; kappa is force/(2 kT).
def capture_field(r, cosine, kappa):
    order = np.arange(41)
    terms = ((2 * order + 1) * spherical_in(order, kappa * a)
             * spherical_kn(order, kappa * r)
             / spherical_kn(order, kappa * a) * eval_legendre(order, cosine))
    return np.exp(-kappa * r * cosine) * terms.sum()


def field_at(point, kappa):
    r = np.linalg.norm(point)
    return capture_field(r, point[2] / r, kappa)


test_kappa, h = 0.2, 0.01
point = np.array([2.5, 1.0, 3.0])
laplacian = sum(field_at(point + h * e, test_kappa)
                + field_at(point - h * e, test_kappa)
                - 2 * field_at(point, test_kappa) for e in np.eye(3)) / h**2
up = np.array([0, 0, h])
slope = (field_at(point + up, test_kappa)
         - field_at(point - up, test_kappa)) / (2 * h)
assert abs(laplacian + 2 * test_kappa * slope) < 1e-5
assert abs(capture_field(a, 0.3, test_kappa) - 1) < 1e-9
field_results = []
for field_MV in (0.01, 1.0):
    kappa = field_MV * 0.1 / (2 * kT)
    field_results.append((field_MV, capture_field(r0, -1.0, kappa),
                          capture_field(r0, 1.0, kappa)))
field_scale_MV = kT / r0 * 10


# Fixed-length isotropic hops, captured on landing inside the sphere.
def hopping_radius(step, per_step=40):
    n, spacing = 10 * per_step, step / per_step
    matrix, source = np.eye(n), np.zeros(n)
    for i in range(n):
        for k in range(-per_step, per_step + 1):
            w = (0.5 if abs(k) == per_step else 1.0) / (2 * per_step)
            j = i + k
            if j < 0:
                source[i] += w * (a + (j + 0.5) * spacing)
            else:
                matrix[i, min(j, n - 1)] -= w
    return np.linalg.solve(matrix, source)[-1]


a_hop = hopping_radius(hop)
n_hop, hop_start, hop_exit = 200_000, 3.0, 4.0
r = np.full(n_hop, hop_start)
scores = []
while len(r):
    mu = 2 * rng.random(len(r)) - 1
    r = np.sqrt(r * r + hop * hop + 2 * r * hop * mu)
    inside, beyond = r < a, r > hop_exit
    scores.extend((np.ones(inside.sum()), a_hop / r[beyond]))
    r = r[~(inside | beyond)]
scores = np.concatenate(scores)
assert (abs(scores.mean() - a_hop / hop_start)
        < 4 * scores.std() / np.sqrt(n_hop))

# Tunnelling capture before contact, at rate attempt*exp(-decay*(r-a)).
attempt, barrier, mass_ratio = 1e13, 1.0, 0.3
decay = 2 * np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) \
    / const.hbar * 1e-9
z0 = 2 / decay * np.sqrt(attempt / diffusion)
a_tunnel = a + 2 / decay * (np.log(z0 / 2) + np.euler_gamma + k0(z0) / i0(z0))
sol = solve_ivp(lambda x, y: [y[1], attempt / diffusion
                              * np.exp(-decay * x) * y[0]],
                (0, 8), [0.0, 1.0], rtol=1e-10, atol=1e-12)
assert abs(a + 8 - sol.y[0, -1] / sol.y[1, -1] - a_tunnel) < 1e-6


# Film with absorbing faces, with one trap or a square array in its midplane.
def film_walk(spacing=None, n=150_000):
    pos = np.tile([r0, 0.0, 0.0], (n, 1))
    home = other = 0
    while len(pos):
        cell = np.zeros_like(pos)
        if spacing:
            cell[:, :2] = spacing * np.round(pos[:, :2] / spacing)
        trap_gap = length(pos - cell) - a
        gap = np.minimum(trap_gap, film / 2 - np.abs(pos[:, 2]))
        caught = trap_gap < eps_main
        at_home = np.all(np.abs(cell) < 1e-9, axis=1)
        home += np.sum(caught & at_home)
        other += np.sum(caught & ~at_home)
        keep = gap >= eps_main
        pos = pos[keep] + gap[keep, None] * random_directions(keep.sum())
    return home / n, other / n


n_film = 150_000
p_film, _ = film_walk(n=n_film)
half = film / 2
index = np.arange(1, 4001)
sign = (-1.0)**index
sign[-1] *= 0.5
p_film_images = ((1 / r0 + 2 * np.sum(sign / np.hypot(r0, 2 * index * half)))
                 / (1 / a + 2 * np.sum(sign / (2 * index * half))))
# The image sum keeps the trap monopole only, hence the small allowance.
assert abs(p_film - p_film_images) < 4 * sigma(p_film, n_film) + 1e-3
assert p_film < exact
spacing = 1e7 / np.sqrt(sheet_cm2)
p_array, p_neighbours = film_walk(spacing, n_film)

# Capture before a finite time: r times the probability diffuses in 1D.
R, T, A, D = sp.symbols("R T A D", positive=True)
profile = A * sp.erfc((R - A) / sp.sqrt(4 * D * T))
assert sp.simplify(sp.diff(profile, T) - D * sp.diff(profile, R, 2)) == 0


def capture_by(t):
    return exact * erfc((r0 - a) / np.sqrt(4 * diffusion * t))


assert capture_by(1e-15) < 1e-12 and abs(capture_by(1e3) - exact) < 1e-6
time_90 = (r0 - a)**2 / (4 * diffusion * erfcinv(0.9)**2)

print(f"trap radius a = {a:.1f} nm; start r0 = {r0:.1f} nm")
print(f"outer radius b = {b:.1f} nm; walkers = {walkers}")
print(f"shell eps = {eps_main:.0e} nm")
print(f"exact capture probability a/r0 = {exact:.5f}")
print(f"WOS raw fraction = {raw:.5f}")
print(f"WOS weighted estimate = {weighted:.5f}")
print(f"binomial standard error = {sigma(exact):.5f}")
print(f"recovered radius = {weighted * r0:.4f} nm")
print(f"radius standard error = {sigma(exact) * r0:.4f} nm")
for distance, value, ideal in sweep:
    print(f"r0 = {distance:.0f} nm: WOS {value:.4f}, a/r0 {ideal:.4f}")
print(f"return test: r = {r_out:.0f} nm, b/r = {b / r_out:.4f}")
print(f"brute-force return fraction = {return_mc:.4f}")
print(f"brute-force mean return cosine = {cosines.mean():.4f}")
print(f"off-centre distance = {offset:.1f} nm")
print(f"off-centre, exact return = {off_exact:.4f}")
print(f"off-centre, uniform return = {off_uniform:.4f}")
print(f"concentric, killed on landing outside = {killed:.4f}")
print(f"coarse shell = {eps_coarse:.1f} nm: raw = {coarse_raw:.4f}")
print(f"coarse shell, weighted = {coarse_weighted:.4f}")
print(f"jumps per walker, eps {eps_main:.0e} nm = {jumps_main:.2f}")
print(f"jumps per walker, eps {eps_fine:.0e} nm = {jumps_fine:.2f}")
print(f"added jumps: WOS {added_jumps:.2f}, theory {added_theory:.2f}")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"relative permittivity = {permittivity:.0f}")
print(f"mobility = {mobility_cm2:.2f} cm2/Vs")
print(f"diffusion coefficient = {diffusion * 1e-14:.3e} cm2/s")
print(f"hop length = {hop:.1f} nm; hop rate = {hop_rate:.2e} 1/s")
print(f"with image attraction, p = {p_image:.4f}")
print(f"with one stored electron, p = {p_charged:.4f}")
print(f"field scale kT/(e r0) = {field_scale_MV:.4f} MV/cm")
for field_MV, upstream, downstream in field_results:
    print(f"field {field_MV:.2f} MV/cm: upstream p = {upstream:.4f}")
    print(f"field {field_MV:.2f} MV/cm: downstream p = {downstream:.3e}")
print(f"finite hops: radius = {a_hop:.4f} nm, p = {a_hop / r0:.4f}")
print(f"tunnel barrier = {barrier:.1f} eV; mass = {mass_ratio:.1f} m_e")
print(f"tunnel attempt rate = {attempt:.0e} 1/s")
print(f"tunnel rate decay constant = {decay:.3f} 1/nm")
print(f"tunnelling: radius = {a_tunnel:.4f} nm, p = {a_tunnel / r0:.4f}")
print(f"film thickness = {film:.0f} nm; film walkers = {n_film}")
print(f"film p: WOS {p_film:.4f}, images {p_film_images:.4f}")
print(f"film standard error = {sigma(p_film, n_film):.4f}")
print(f"sheet density = {sheet_cm2:.0e} 1/cm2; spacing = {spacing:.1f} nm")
print(f"array: home p = {p_array:.4f}, neighbours = {p_neighbours:.4f}")
print(f"unbounded: time for 90% of eventual capture = {time_90 * 1e9:.2f} ns")
print("success")
```

Output:

```
trap radius a = 2.0 nm; start r0 = 6.0 nm
outer radius b = 8.0 nm; walkers = 200000
shell eps = 1e-03 nm
exact capture probability a/r0 = 0.33333
WOS raw fraction = 0.33411
WOS weighted estimate = 0.33403
binomial standard error = 0.00105
recovered radius = 2.0042 nm
radius standard error = 0.0063 nm
r0 = 3 nm: WOS 0.6641, a/r0 0.6667
r0 = 20 nm: WOS 0.0990, a/r0 0.1000
return test: r = 11 nm, b/r = 0.7273
brute-force return fraction = 0.7275
brute-force mean return cosine = 0.7262
off-centre distance = 5.0 nm
off-centre, exact return = 0.3327
off-centre, uniform return = 0.1448
concentric, killed on landing outside = 0.1549
coarse shell = 0.5 nm: raw = 0.3753
coarse shell, weighted = 0.3337
jumps per walker, eps 1e-03 nm = 15.23
jumps per walker, eps 1e-05 nm = 20.15
added jumps: WOS 4.92, theory 5.00
temperature = 300 K; kT = 0.02585 eV
relative permittivity = 10
mobility = 0.05 cm2/Vs
diffusion coefficient = 1.293e-03 cm2/s
hop length = 0.3 nm; hop rate = 8.62e+12 1/s
with image attraction, p = 0.4868
with one stored electron, p = 0.2481
field scale kT/(e r0) = 0.0431 MV/cm
field 0.01 MV/cm: upstream p = 0.3418
field 0.01 MV/cm: downstream p = 2.786e-01
field 1.00 MV/cm: upstream p = 0.7393
field 1.00 MV/cm: downstream p = 4.181e-08
finite hops: radius = 1.9106 nm, p = 0.3184
tunnel barrier = 1.0 eV; mass = 0.3 m_e
tunnel attempt rate = 1e+13 1/s
tunnel rate decay constant = 5.612 1/nm
tunnelling: radius = 2.3678 nm, p = 0.3946
film thickness = 100 nm; film walkers = 150000
film p: WOS 0.3154, images 0.3144
film standard error = 0.0012
sheet density = 1e+11 1/cm2; spacing = 31.6 nm
array: home p = 0.3101, neighbours = 0.2123
unbounded: time for 90% of eventual capture = 3.92 ns
success
```
